# The Jaynes-Cummings atom and field at half the revival time: verification in Python

```python
# Resonant Jaynes-Cummings model H = hbar g (a s+ + a^dag s-), tau = g t, field starts coherent,
# alpha = sqrt(nb), atom ce|e> + cg|g>, ap, am = (cg +- ce)/sqrt2.  Claims at tau = pi sqrt(nb):
#  * atom is in A = (|g> - i|e>)/sqrt2 up to weight p1 = (4+pi^2)/(64 nb) + O(nb^-2), any start
#  * S_field = S_atom = binary entropy of p1 (pure start); mixed start: |S_field-S0| <= S_atom
#  * field -> ap phi+ + am phi-, sheared Gaussians at p = -+p0, p0 = sqrt(2 nb), s = 1 - i kappa,
#    kappa = pi/2, with the closed-form Wigner function w_formula; a = (q+ip)/sqrt2, int W = 1.
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import gammaln
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply
from scipy import constants as sc
pi, r2 = np.pi, np.sqrt(2.0)
kap = pi/2; s = 1 - 1j*kap; c1 = (4 + pi**2)/64
rng = np.random.default_rng(1)
def out(label, v, unit=""): print(f"{label} = {v:.6g} {unit}".rstrip())
def nmax(nb): return int(nb + 10*np.sqrt(nb) + 10)
def amp(nb, N):
    n = np.arange(N+1); return np.exp(0.5*(n*np.log(nb) - nb - gammaln(n+1)))
def closed(nb, tau, ce, cg):  # rows: chi_e, chi_g
    N = nmax(nb); n = np.arange(N+1); C = amp(nb, N+1)
    t0, t1 = tau*np.sqrt(n), tau*np.sqrt(n+1); Cm = np.r_[0, C[:N]]
    return np.array([ce*C[:-1]*np.cos(t1) - 1j*cg*C[1:]*np.sin(t1),
                     cg*C[:-1]*np.cos(t0) - 1j*ce*Cm*np.sin(t0)])
def ent(rho):
    w = np.linalg.eigvalsh(rho); w = w[w > 1e-15]; return -np.sum(w*np.log(w))
def hbin(p): return -p*np.log(p) - (1-p)*np.log(1-p)
def rA(M): return M @ M.conj().T
def rF(M): return M.T @ M.conj()
def rand_state():
    v = rng.normal(size=2) + 1j*rng.normal(size=2); return v/np.linalg.norm(v)
states = [np.array(v, complex) for v in ([1, 0], [0, 1], [1/r2, 1/r2], [-1/r2, 1/r2])]
states += [rand_state() for _ in range(8)]
gen = np.array([0.8, 0.6*np.exp(0.9j)])

# symbolic expansions of the phases, n = nb(1 + e x), nb = 1/e^2
e, x = sp.symbols("e x", positive=True)
th = sp.series(sp.pi/e**2*sp.sqrt(1+e*x), e, 0, 1).removeO()
assert sp.simplify(th - (sp.pi/(2*e**2) + sp.pi*(1+e*x)/(2*e**2) - sp.pi*x**2/8)) == 0
dth = sp.series(sp.pi/e**2*(sp.sqrt(1+e*x+e**2) - sp.sqrt(1+e*x)), e, 0, 2).removeO()
assert sp.simplify(dth - (sp.pi/2 - sp.pi*e*x/4)) == 0

# exact evolution by diagonalization, nb = 100
nb = 100.0; N = nmax(nb); n = np.arange(N+1); C = amp(nb, N); th_half = pi*np.sqrt(nb)
a = np.diag(np.sqrt(np.arange(1, N+1.0)), 1); spl = np.array([[0., 1.], [0., 0.]])
E, V = np.linalg.eigh(np.kron(spl, a) + np.kron(spl.T, a.T))
def U(tau): return (V*np.exp(-1j*E*tau)) @ V.T
Uh, Uq = U(th_half), U(th_half/2)
def evolve(Um, c, phi=0.0): return (Um @ np.kron(c, C*np.exp(1j*n*phi))).reshape(2, N+1)
p1 = c1/nb; lam = []
for c in states:
    assert np.abs(evolve(Uh, c) - closed(nb, th_half, *c)).max() < 1e-10
    phi = 0.7; M = evolve(Uh, c, phi); B = np.array([1j*np.exp(1j*phi), 1])/r2
    pB = (B.conj() @ rA(M) @ B).real   # relative correction is a few / nb
    assert abs(pB/p1 - 1) < 0.08
    M = evolve(Uh, c); lam.append(np.linalg.eigvalsh(rA(M))[0])
    assert abs(lam[-1]/p1 - 1) < 0.08 and abs(ent(rA(M)) - ent(rF(M))) < 1e-9
    ap, am = (c[1]+c[0])/r2, (c[1]-c[0])/r2
    lq = 0.5*(1 - np.sqrt(1 - 4*abs(ap*am)**2*np.cos(pi/4)**2))
    assert abs(np.linalg.eigvalsh(rA(evolve(Uq, c)))[0] - lq) < 0.01
Me, Mg = evolve(Uh, states[0]), evolve(Uh, states[1])
assert abs(ent(rF(Me))/hbin(p1) - 1) < 0.08
SAm, SFm = ent((rA(Me)+rA(Mg))/2), ent((rF(Me)+rF(Mg))/2)
assert abs(SAm/hbin(p1) - 1) < 0.08 and abs(SFm - np.log(2)) <= SAm
rdep = sum(C[k]**2*rA(Uh[:, k].reshape(2, N+1)) for k in n)  # phase-averaged field, atom in e
assert abs(ent(rdep) - np.log(2)) < 1e-8
taus = np.linspace(1.5, 2.5, 4001)*pi*np.sqrt(nb)
tR = taus[np.argmax(np.abs(np.exp(2j*np.outer(taus, np.sqrt(n+1))) @ C**2))]
assert abs(tR/(2*pi*np.sqrt(nb)) - 1) < 0.02

# scaling with nb of the smallest eigenvalue, of the first-order vector eta, and of the parity
def scal(m):
    el = ev = 0; k = np.arange(nmax(m)+1); Ck = amp(m, nmax(m)); t = pi*np.sqrt(m*k)
    for c in states:
        M = closed(m, pi*np.sqrt(m), *c); ap, am = (c[1]+c[0])/r2, (c[1]-c[0])/r2
        el = max(el, abs(m*np.linalg.eigvalsh(rA(M))[0]/c1 - 1))
        eta1 = (k-m)/m*Ck*(ap*(2-1j*pi)*np.exp(-1j*t) + am*(2+1j*pi)*np.exp(1j*t))/8
        ev = max(ev, np.linalg.norm((M[1]-1j*M[0])/r2 - eta1)/np.linalg.norm(eta1))
    par = np.sum((-1.0)**k*np.abs(closed(m, pi*np.sqrt(m), 1, 0))**2)
    return el, ev, abs(par + (np.exp(-1j*pi*m)/np.sqrt(s)).real)
s4, s16 = scal(400.0), scal(1600.0)
assert s16[0] < 0.005 and 0.2 < s16[0]/s4[0] < 0.3
assert s16[1] < 0.1 and 0.42 < s16[1]/s4[1] < 0.58
assert s16[2] < 0.005 and 0.2 < s16[2]/s4[2] < 0.3 and scal(400.3)[2] < 0.02

# branch overlap in high precision against the saddle-point rate
mp.mp.dps = 50
def overlap(m):
    return abs(mp.fsum(mp.exp(k*mp.log(m) - m - mp.loggamma(k+1) - 2j*mp.pi*mp.sqrt(m*k))
                       for k in range(0, 400)))
zs = mp.findroot(lambda z: -4*z*mp.log(z) + 2j*mp.pi*(2*z-1), mp.mpc(0.51, 0.11))
rate = -float(mp.re(-2*zs**2*mp.log(zs) + zs**2 - 1 + 2j*mp.pi*(zs**2-zs)))
o50, o100 = overlap(50), overlap(100); rate_num = float(mp.log(o50/o100)/50)
assert abs(rate_num/rate - 1) < 0.01

# shape of the branch Phi+ from Fock-space moments, and coherent-state fidelity, nb = 1600
# (Phi+ alone is squeezed; the full field left by the start |+> has Var p -> 1 and smallest
# principal variance -> 1/2, so it shows no quadrature squeezing)
m = 1600.0; k = np.arange(nmax(m)+1); Ck = amp(m, nmax(m)); v = Ck*np.exp(-1j*pi*np.sqrt(m*k))
a1 = np.sum(v[:-1].conj()*np.sqrt(k[1:])*v[1:])
a2 = np.sum(v[:-2].conj()*np.sqrt(k[2:]*k[1:-1])*v[2:]); nn = np.sum(k*Ck**2)
cov = np.array([[nn+.5+a2.real-2*a1.real**2, a2.imag-2*a1.real*a1.imag],
                [a2.imag-2*a1.real*a1.imag, nn+.5-a2.real-2*a1.imag**2]])
covf = np.array([[(1+kap**2)/2, -kap/2], [-kap/2, 0.5]])
assert np.abs(cov - covf).max() < 0.02
coh = Ck*np.exp(-0.5j*pi*k)
Fcoh = np.sum(np.abs(closed(m, pi*np.sqrt(m), 1/r2, 1/r2) @ coh.conj())**2)
Fcohf = (1+kap**2/4)**-0.5
assert abs(Fcoh - Fcohf) < 0.01

# Wigner function of the exact field by quadrature in the momentum representation
h = 0.02; L = 1800; pg = h*np.arange(-L, L+1)
def mom(M):
    K = M.shape[1]; H = np.empty((K, pg.size)); H[0] = pi**-0.25*np.exp(-pg**2/2); H[1] = r2*pg*H[0]
    for j in range(1, K-1): H[j+1] = np.sqrt(2/(j+1))*pg*H[j] - np.sqrt(j/(j+1))*H[j-1]
    Mi = M*np.exp(-0.5j*pi*np.arange(K)); return Mi.real @ H + 1j*(Mi.imag @ H)
def w_quad(phis, i, Eq):
    P = np.pad(phis, ((0, 0), (L, L)))[:, i:i+2*L+1]
    return h/pi*(Eq @ np.sum(P.conj()*P[:, ::-1], axis=0)).real
def kern(q): return np.exp(-2j*np.outer(q, pg))
def w_formula(q, p, m, c):
    ap, am, p0 = (c[1]+c[0])/r2, (c[1]-c[0])/r2, np.sqrt(2*m)
    return (abs(ap)**2*np.exp(-(p+p0)**2 - (q+kap*(p+p0))**2)
            + abs(am)**2*np.exp(-(p-p0)**2 - (q-kap*(p-p0))**2)
            + 2*(np.conj(am)*ap*np.exp(-1j*pi*m - s*p**2 - q**2/s - 2j*p0*q)/np.sqrt(s)).real)/pi
def w_parity(M, q, p, D=750):
    b = (q+1j*p)/r2; sq = np.sqrt(np.arange(1, D))
    G = diags([-b*sq, np.conj(b)*sq], [-1, 1], format="csc")
    Y = expm_multiply(G, np.pad(M, ((0, 0), (0, D-M.shape[1]))).T.copy())
    return np.sum((-1.0)**np.arange(D)[:, None]*np.abs(Y)**2)/pi
idx = lambda p: L + int(round(p/h))
Mgen = evolve(Uh, gen); phg = mom(Mgen)
assert abs(h*np.sum(np.abs(phg)**2) - 1) < 1e-9
for q, p in [(0.13, 0.0), (-0.7, 0.4), (0.9, -14.6)]:
    assert abs(w_quad(phg, idx(p), kern([q]))[0] - w_parity(Mgen, q, pg[idx(p)])) < 1e-8
qs = np.arange(-320, 321)*0.0125; Eq = kern(qs)
def compare(m, c):
    ph = mom(closed(m, pi*np.sqrt(m), *c)); p0 = np.sqrt(2*m); err = 0
    for p in [-0.6, 0, 0.6] + [sg*p0 + d for sg in (-1, 1) for d in (-1, -.5, 0, .5, 1)]:
        err = max(err, np.abs(w_quad(ph, idx(p), Eq) - w_formula(qs, pg[idx(p)], m, c)).max())
    fp = lambda y: np.exp(-0.5j*pi*m - s*(y+p0)**2/2)*pi**-0.25
    cat = (c[1]+c[0])/r2*fp(pg) + (c[1]-c[0])/r2*np.conj(fp(-pg))
    return pi*err, 1 - np.sum(np.abs(h*ph @ cat.conj())**2)
for c, d in ((states[0], 0.0), (gen, 0.3)):
    lo, hi = compare(100+d, c), compare(400+d, c)
    assert hi[0] < 0.15 and 0.35 < hi[0]/lo[0] < 0.65   # error of order nb^-1/2
    assert lo[1] < 0.05 and 0.18 < hi[1]/lo[1] < 0.32   # infidelity of order 1/nb
    if d == 0.0: ex100, ex400 = lo, hi
phe = mom(Me); p0 = np.sqrt(2*nb); row = w_quad(phe, L, Eq)
j = np.where((row[:-1]*row[1:] < 0) & (np.abs(qs[:-1]) < 1))[0]
zc = qs[j] - row[j]*0.0125/(row[j+1]-row[j]); period = 2*(zc[-1]-zc[0])/(len(zc)-1)
assert abs(period/(pi/p0) - 1) < 0.02
qstar = np.arctan(kap)/(4*p0)
W0, Wst = w_quad(phe, L, kern([0.0, qstar]))
assert abs(pi*W0 - np.sum((-1.0)**n*np.abs(Me)**2)) < 1e-9
assert abs(pi*Wst + abs(s)**-0.5) < 0.03

# worked example
hw, hg = 2.0, 1e-3
out("hbar omega", hw, "eV"); out("hbar g", hg*1e3, "meV"); out("nbar", nb)
out("g sqrt(nbar)/omega", hg*np.sqrt(nb)/hw)
out("g t at half revival", th_half)
out("half revival time", th_half*sc.hbar/(hg*sc.e)*1e12, "ps")
out("g t_R formula", 2*th_half); out("g t_R numerical peak", tR)
out("(4+pi^2)/64", c1); out("p1 formula", p1); out("lambda_min exact, start e", lam[0])
out("lambda_min smallest of 12 starts", min(lam)); out("lambda_min largest of 12 starts", max(lam))
out("max rel. error of p1, nbar 400", s4[0]); out("max rel. error of p1, nbar 1600", s16[0])
out("purity formula", 1-2*p1); out("purity exact, start e", np.trace(rA(Me) @ rA(Me)).real)
out("S formula", hbin(p1), "nat"); out("S field exact, start e", ent(rF(Me)), "nat")
out("S field exact, start e", ent(rF(Me))/np.log(2), "bit"); out("ln 2", np.log(2), "nat")
out("mixed start: S atom", SAm, "nat"); out("mixed start: S field", SFm, "nat")
out("dephased field: S atom", ent(rdep), "nat")
out("quarter revival lambda_min formula", 0.5*(1-np.sin(pi/4)))
out("quarter revival lambda_min exact", np.linalg.eigvalsh(rA(evolve(Uq, states[0])))[0])
out("quarter revival S atom exact", ent(rA(evolve(Uq, states[0]))), "nat")
out("saddle Re z", float(zs.real)); out("saddle Im z", float(zs.imag))
out("overlap decay rate, saddle", rate); out("overlap decay rate, sums", rate_num)
out("branch overlap, nbar 100", float(o100))
out("kappa", kap); out("|s|", abs(s)); out("|s|^(-1/2)", abs(s)**-0.5); out("arctan kappa", np.arctan(kap), "rad")
out("p0", p0); out("Var q formula", covf[0, 0]); out("Var q exact, nbar 1600", cov[0, 0])
out("Cov qp formula", covf[0, 1]); out("Cov qp exact, nbar 1600", cov[0, 1])
out("Var p exact, branch Phi+ alone, nbar 1600", cov[1, 1])
out("smallest variance formula, branch Phi+ alone", np.linalg.eigvalsh(covf)[0])
out("largest variance formula, branch Phi+ alone", np.linalg.eigvalsh(covf)[1])
out("coherent fidelity limit", Fcohf); out("coherent fidelity exact, nbar 1600", Fcoh)
out("sheared cat infidelity, nbar 100", ex100[1]); out("sheared cat infidelity, nbar 400", ex400[1])
out("max pi|dW|, nbar 100", ex100[0]); out("max pi|dW|, nbar 400", ex400[0])
out("fringe period formula", pi/p0); out("fringe period exact", period)
out("pi W(0,0) formula", pi*w_formula(0.0, 0.0, nb, states[0])); out("pi W(0,0) exact", pi*W0)
out("W(0,0) exact", W0); out("q* deepest fringe", qstar)
out("pi W(q*,0) formula", pi*w_formula(qstar, 0.0, nb, states[0])); out("pi W(q*,0) exact", pi*Wst)
out("pi W exact at lobe (0,-14.14)", pi*w_quad(phe, idx(-p0), kern([0.0]))[0])
print("tests ok")
```

It prints:

```
hbar omega = 2 eV
hbar g = 1 meV
nbar = 100
g sqrt(nbar)/omega = 0.005
g t at half revival = 31.4159
half revival time = 20.6783 ps
g t_R formula = 62.8319
g t_R numerical peak = 63.1303
(4+pi^2)/64 = 0.216713
p1 formula = 0.00216713
lambda_min exact, start e = 0.00217219
lambda_min smallest of 12 starts = 0.00217219
lambda_min largest of 12 starts = 0.002228
max rel. error of p1, nbar 400 = 0.00687207
max rel. error of p1, nbar 1600 = 0.0017089
purity formula = 0.995666
purity exact, start e = 0.995665
S formula = 0.0154587 nat
S field exact, start e = 0.0154898 nat
S field exact, start e = 0.022347 bit
ln 2 = 0.693147 nat
mixed start: S atom = 0.0156606 nat
mixed start: S field = 0.708802 nat
dephased field: S atom = 0.693147 nat
quarter revival lambda_min formula = 0.146447
quarter revival lambda_min exact = 0.147514
quarter revival S atom exact = 0.418372 nat
saddle Re z = 0.512193
saddle Im z = 0.113017
overlap decay rate, saddle = 0.395377
overlap decay rate, sums = 0.395317
branch overlap, nbar 100 = 3.9186e-18
kappa = 1.5708
|s| = 1.8621
|s|^(-1/2) = 0.732823
arctan kappa = 1.00388 rad
p0 = 14.1421
Var q formula = 1.7337
Var q exact, nbar 1600 = 1.73351
Cov qp formula = -0.785398
Cov qp exact, nbar 1600 = -0.786188
Var p exact, branch Phi+ alone, nbar 1600 = 0.501397
smallest variance formula, branch Phi+ alone = 0.118174
largest variance formula, branch Phi+ alone = 2.11553
coherent fidelity limit = 0.786439
coherent fidelity exact, nbar 1600 = 0.786371
sheared cat infidelity, nbar 100 = 0.0120272
sheared cat infidelity, nbar 400 = 0.00311692
max pi|dW|, nbar 100 = 0.0755395
max pi|dW|, nbar 400 = 0.0366637
fringe period formula = 0.222144
fringe period exact = 0.222237
pi W(0,0) formula = -0.642429
pi W(0,0) exact = -0.642275
W(0,0) exact = -0.204443
q* deepest fringe = 0.0177463
pi W(q*,0) formula = -0.732756
pi W(q*,0) exact = -0.734245
pi W exact at lobe (0,-14.14) = 0.4897
tests ok
```
